# Why a silicon wire's group index can exceed that of bulk silicon: a program that tests the result

```python
# Result under test: for the quasi-TE fundamental mode of a silicon wire of
# 450 nm x 220 nm at 1550 nm, the group index n_g = d(beta)/dk exceeds
# the bulk group index N = n + k dn/dk, although n_eff = beta/k < n.
# For a lossless mode n_g = c * (energy per length) / (power); without material
# dispersion n_g0 = n_eff/(1-2s), s = share of energy in longitudinal fields.
# k = omega/c in 1/um, lengths in um, h = Z0*H, u = (Ex,Ey), w = (hy,-hx).
# One quarter of the symmetric cross-section is solved on a staggered grid.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigs
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.constants import c

WIDTH, HEIGHT, N_OX = 0.450, 0.220, 1.44
STRENGTH, RESONANCE = 10.67, 0.30      # rough one-oscillator model of silicon
LAM = 1.55
K0 = 2*np.pi/LAM
STEP = 1e-3*K0


def silicon(k):
    """Refractive index and bulk group index of the oscillator model."""
    lam2, res2 = (2*np.pi/k)**2, RESONANCE**2
    n = np.sqrt(1 + STRENGTH*lam2/(lam2 - res2))
    return n, n + STRENGTH*lam2*res2/(lam2 - res2)**2/n


def difference(n):
    return sp.diags([-1.0, 1.0], [0, 1], shape=(n - 1, n))


def operators(k, n_si, width=WIDTH, cells=(20, 10), margin=(0.8, 0.8)):
    """Self-adjoint A, B with beta*u = A w and beta*w = B u."""
    mx, my = cells
    dx, dy = width/2/mx, HEIGHT/2/(my + 0.5)
    nx, ny = mx + round(margin[0]/dx), my + round(margin[1]/dy)
    gx, gy = -difference(nx).T/dx, difference(ny)/dy
    grad = sp.vstack([sp.kron(gx, sp.identity(ny)),
                      sp.kron(sp.identity(nx - 1), gy)]).tocsr()
    curl = sp.hstack([-sp.kron(sp.identity(nx), gy),
                      sp.kron(gx, sp.identity(ny - 1))]).tocsr()
    x_half = (np.arange(nx) < mx).astype(float)
    x_node = np.heaviside(mx - np.arange(1.0, nx), 0.5)
    y_level = np.heaviside(my - np.arange(0.0, ny), 0.5)
    y_half = (np.arange(1, ny) <= my).astype(float)
    fill_t = np.concatenate([np.kron(x_half, y_level),
                             np.kron(x_node, y_half)])
    fill_z = np.kron(x_node, y_level)
    eps_t = N_OX**2 + fill_t*(n_si**2 - N_OX**2)
    eps_z = N_OX**2 + fill_z*(n_si**2 - N_OX**2)
    lap = grad @ sp.diags(1/eps_z) @ grad.T
    a = k*sp.identity(len(eps_t)) - lap/k
    b = k*sp.diags(eps_t) - curl.T @ curl/k
    return dict(A=a, B=b, M=(k*b - lap @ sp.diags(eps_t)).tocsc(),
                grad=grad, curl=curl, fill_t=fill_t, fill_z=fill_z,
                eps_t=eps_t, eps_z=eps_z)


def solve(k, n_si=None, shift=0.0, **geometry):
    """Fundamental mode and the integrals of its fields."""
    n_model, group_model = silicon(k)
    n = n_model + shift if n_si is None else n_si
    extra = group_model - n_model       # k dn/dk
    op = operators(k, n, **geometry)
    val, vec = eigs(op['M'], k=1, sigma=(2.6*k)**2,
                    v0=np.ones(op['M'].shape[0]))
    beta, u = np.sqrt(val[0].real), vec[:, 0].real
    w = op['B'] @ u/beta
    ez = -(op['grad'].T @ w)/(k*op['eps_z'])
    hz = -(op['curl'] @ u)/k
    flux = u @ w
    electric = op['eps_t'] @ u**2 + op['eps_z'] @ ez**2
    magnetic = w @ w + hz @ hz
    e2_core = op['fill_t'] @ u**2 + op['fill_z'] @ ez**2
    e2_ox = (1 - op['fill_t']) @ u**2 + (1 - op['fill_z']) @ ez**2
    energy = electric + 2*n*extra*e2_core + magnetic
    return dict(op=op, beta=beta, neff=beta/k, u=u, w=w, flux=flux,
                electric=electric, magnetic=magnetic,
                ng=energy/(2*flux),
                ng_compact=(n*(n + extra)*e2_core + N_OX**2*e2_ox)/flux,
                material=n*extra*e2_core/flux,
                core=n**2*e2_core/electric, e2_ox=e2_ox,
                s=(op['eps_z'] @ ez**2 + hz @ hz)/(electric + magnetic))


def stationary(op, u, w):
    return (w @ (op['A'] @ w) + u @ (op['B'] @ u))/(2*(u @ w))


def slab(k, thickness, tm=False):
    """Transverse wavenumber, decay constant and n_eff of the lowest slab mode."""
    n = silicon(k)[0]
    v2 = k**2*(n**2 - N_OX**2)
    ratio = n**2/N_OX**2 if tm else 1.0

    def match(q):
        g = np.sqrt(max(v2 - q*q, 0.0))
        return q*np.sin(q*thickness/2) - ratio*g*np.cos(q*thickness/2)
    q = brentq(match, 1e-9, min(np.pi/thickness, np.sqrt(v2)), xtol=1e-14)
    return q, np.sqrt(v2 - q*q), np.sqrt(n**2 - (q/k)**2)


def slab_averages(k):
    """TE slab: fraction of E^2 in the core, and mean of (dE/dy)^2."""
    q, g, _ = slab(k, HEIGHT)
    half, edge = HEIGHT/2, np.cos(q*HEIGHT/2)
    core = quad(lambda y: np.cos(q*y)**2, 0, half)[0]
    clad = quad(lambda t: (edge*np.exp(-g*t))**2, 0, np.inf)[0]
    slope = quad(lambda y: (q*np.sin(q*y))**2, 0, half)[0]
    slope += quad(lambda t: (g*edge*np.exp(-g*t))**2, 0, np.inf)[0]
    return core/(core + clad), slope/(core + clad)


def slope_k(f):
    return (f(K0 + STEP) - f(K0 - STEP))/(2*STEP)


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


n_si, bulk = silicon(K0)
assert abs(slope_k(lambda k: k*silicon(k)[0]) - bulk) < 1e-5

# Ideal metal-walled guide filled with silicon
wall = 0.25


def metal_beta(k):
    return np.sqrt((k*silicon(k)[0])**2 - (np.pi/wall)**2)


metal_neff = metal_beta(K0)/K0
metal_ng = n_si*bulk/metal_neff
assert abs(slope_k(metal_beta)/metal_ng - 1) < 1e-3

# TE slab: group index and cancellation of the field-change terms
te_neff = slab(K0, HEIGHT)[2]
te_core, te_grad = slab_averages(K0)
te_ng = (te_core*n_si*bulk + (1 - te_core)*N_OX**2)/te_neff
assert abs(slope_k(lambda k: k*slab(k, HEIGHT)[2]) - te_ng) < 1e-4
assert abs(te_core*n_si**2 + (1 - te_core)*N_OX**2
           - te_grad/K0**2 - te_neff**2) < 1e-7
gain = K0*slope_k(lambda k: slab_averages(k)[0])*(n_si**2 - N_OX**2)
cost = K0*slope_k(lambda k: slab_averages(k)[1])/K0**2
assert gain > 0 and abs(gain/cost - 1) < 1e-3
assert te_ng > bulk

# Vector solver against independent slab equations, both polarizations
te_grid = solve(K0, margin=(0.0, 0.8))
tm_grid = solve(K0, margin=(0.8, 0.0))
tm_neff = slab(K0, WIDTH, True)[2]
tm_ng = slope_k(lambda k: k*slab(k, WIDTH, True)[2])
assert abs(te_grid['neff'] - te_neff) < 0.01
assert abs(tm_grid['neff'] - tm_neff) < 0.01
assert abs(te_grid['ng'] - te_ng) < 0.03
assert abs(tm_grid['ng'] - tm_ng) < 0.03

# The wire
wire = solve(K0)
up, down = solve(K0 + STEP), solve(K0 - STEP)
ng_difference = (up['beta'] - down['beta'])/(2*STEP)
residual = wire['op']['A'] @ wire['w'] - wire['beta']*wire['u']
assert np.linalg.norm(residual) < 1e-6*np.linalg.norm(wire['u'])*wire['beta']
assert abs(wire['electric']/wire['magnetic'] - 1) < 1e-7
assert abs(ng_difference - wire['ng']) < 1e-4
assert abs(ng_difference - wire['ng_compact']) < 1e-4
assert wire['neff'] < n_si and wire['ng'] > 4 > bulk

frozen = (stationary(up['op'], wire['u'], wire['w'])
          - stationary(down['op'], wire['u'], wire['w']))/(2*STEP)
moved = (stationary(wire['op'], up['u'], up['w'])
         - stationary(wire['op'], down['u'], down['w']))/(2*STEP)
assert abs(frozen - ng_difference) < 1e-3 and abs(moved) < 1e-3

ng_fixed = (solve(K0 + STEP, n_si=n_si)['beta']
            - solve(K0 - STEP, n_si=n_si)['beta'])/(2*STEP)
ng_shape = wire['neff']/(1 - 2*wire['s'])
assert abs(ng_fixed - ng_shape) < 1e-4
assert abs(ng_shape + wire['material'] - ng_difference) < 1e-4

short, long_ = solve(2*np.pi/1.40), solve(2*np.pi/1.70)
assert short['core'] > wire['core'] > long_['core']

ring = 100.0
k_next = K0 + 2*np.pi/(ring*wire['ng'])
turns = (solve(k_next)['beta'] - wire['beta'])*ring/(2*np.pi)
assert abs(turns - 1) < 0.01

fine = solve(K0, cells=(30, 15))
large = solve(K0, margin=(1.0, 1.0))
assert abs(fine['ng'] - wire['ng']) < 0.05 and fine['ng'] > 4
assert abs(large['ng'] - wire['ng']) < 2e-3
wide = solve(K0, width=WIDTH + 0.010)
heating, thermo = 50.0, 2e-4
warm = solve(K0, shift=heating*thermo)
ox_extra = 0.02
loss_db, box, kerr, power = 2.0, 2.0, 5e-18, 1e-3
decay = K0*np.sqrt(wire['neff']**2 - N_OX**2)

show('Wavelength', LAM*1e3, 'nm', 0)
show('Wire width', WIDTH*1e3, 'nm', 0)
show('Wire height', HEIGHT*1e3, 'nm', 0)
show('Silicon oscillator strength (rough)', STRENGTH, '', 2)
show('Silicon oscillator wavelength (rough)', RESONANCE*1e3, 'nm', 0)
show('Oxide index (rough)', N_OX, '', 2)
show('Silicon index', n_si)
show('Bulk silicon group index', bulk)
show('Metal-walled guide width', wall*1e3, 'nm', 0)
show('Metal-walled guide n_eff', metal_neff)
show('Metal-walled guide n_g', metal_ng)
show('TE slab (220 nm) n_eff', te_neff)
show('TE slab fraction of E^2 in core', te_core)
show('TE slab n_g', te_ng)
show('TE slab gain k d<n^2>/dk from field change', gain)
show('TE slab gradient cost from field change', cost)
show('Solver minus TE slab equation, n_eff', te_grid['neff'] - te_neff, '', 5)
show('Solver minus TM slab equation, n_eff', tm_grid['neff'] - tm_neff, '', 5)
show('Wire n_eff', wire['neff'])
show('Wire n_g from energy and power', wire['ng'], '', 5)
show('Wire n_g from difference of beta', ng_difference, '', 5)
show('Slope of beta, fields frozen', frozen, '', 5)
show('Slope of beta, field change alone', moved, '', 6)
show('Longitudinal share s of energy', wire['s'])
show('n_g without material dispersion, n_eff/(1-2s)', ng_shape)
show('Same from difference of beta', ng_fixed)
show('Part of n_g from silicon dispersion', wire['material'])
show('Electric energy share in silicon', wire['core'])
show('Wrong weighted average of group indices',
     wire['core']*bulk + (1 - wire['core'])*N_OX)
for name, m in (('1400 nm', short), ('1550 nm', wire), ('1700 nm', long_)):
    print(f"{name}: n_eff {m['neff']:.4f}, n_g {m['ng']:.4f}, "
          f"electric share in silicon {m['core']:.4f}")
show('Delay in wire', wire['ng']*1e-3/c*1e12, 'ps/mm', 3)
show('Delay in bulk silicon', bulk*1e-3/c*1e12, 'ps/mm', 3)
show('Ring circumference', ring, 'um', 0)
show('Ring resonance spacing', LAM**2/(wire['ng']*ring)*1e3, 'nm', 3)
show('Wrong spacing from bulk group index', LAM**2/(bulk*ring)*1e3, 'nm', 3)
show('Phase gained over one spacing / 2 pi', turns)
show('Finer grid: change of n_eff', fine['neff'] - wire['neff'], '', 5)
show('Finer grid: change of n_g', fine['ng'] - wire['ng'], '', 5)
show('Larger box: change of n_g', large['ng'] - wire['ng'], '', 6)
show('Oxide group index minus index (rough input)', ox_extra, '', 2)
show('Oxide dispersion: change of n_g',
     N_OX*ox_extra*wire['e2_ox']/wire['flux'], '', 5)
show('Width +10 nm: change of n_g', wide['ng'] - wire['ng'], '', 5)
print(f'Heating {heating:.0f} K at {thermo:.0e} per K (rough, k dn/dk held fixed): change of n_g '
      f"{warm['ng'] - wire['ng']:.5f}")
print(f'Loss {loss_db:.0f} dB/cm (rough): imaginary part of n_eff '
      f'{loss_db*np.log(10)/10*1e-4/(2*K0):.1e}')
print(f'Substrate under {box:.0f} um oxide: intensity factor '
      f'{np.exp(-2*decay*box):.1e}')
print(f'Kerr index shift at {power*1e3:.0f} mW, {kerr:.0e} m^2/W (rough): '
      f'{kerr*power/(WIDTH*HEIGHT*1e-12):.1e}')
show('Ring bend: relative index tilt, centre to side wall',
     WIDTH/2/(ring/(2*np.pi)))
print('OK')
```

Printed output:

```
Wavelength: 1550 nm
Wire width: 450 nm
Wire height: 220 nm
Silicon oscillator strength (rough): 10.67
Silicon oscillator wavelength (rough): 300 nm
Oxide index (rough): 1.44
Silicon index: 3.4764
Bulk silicon group index: 3.6005
Metal-walled guide width: 250 nm
Metal-walled guide n_eff: 1.5733
Metal-walled guide n_g: 7.9557
TE slab (220 nm) n_eff: 2.8478
TE slab fraction of E^2 in core: 0.8105
TE slab n_g: 3.7004
TE slab gain k d<n^2>/dk from field change: 3.4598
TE slab gradient cost from field change: 3.4598
Solver minus TE slab equation, n_eff: -0.00069
Solver minus TM slab equation, n_eff: 0.00031
Wire n_eff: 2.3522
Wire n_g from energy and power: 4.28125
Wire n_g from difference of beta: 4.28125
Slope of beta, fields frozen: 4.28125
Slope of beta, field change alone: 0.000003
Longitudinal share s of energy: 0.2165
n_g without material dispersion, n_eff/(1-2s): 4.1486
Same from difference of beta: 4.1486
Part of n_g from silicon dispersion: 0.1327
Electric energy share in silicon: 0.8958
Wrong weighted average of group indices: 3.3755
1400 nm: n_eff 2.5376, n_g 4.2531, electric share in silicon 0.9283
1550 nm: n_eff 2.3522, n_g 4.2812, electric share in silicon 0.8958
1700 nm: n_eff 2.1655, n_g 4.2701, electric share in silicon 0.8504
Delay in wire: 14.281 ps/mm
Delay in bulk silicon: 12.010 ps/mm
Ring circumference: 100 um
Ring resonance spacing: 5.612 nm
Wrong spacing from bulk group index: 6.673 nm
Phase gained over one spacing / 2 pi: 0.9999
Finer grid: change of n_eff: 0.00012
Finer grid: change of n_g: 0.00119
Larger box: change of n_g: 0.000083
Oxide group index minus index (rough input): 0.02
Oxide dispersion: change of n_g: 0.00600
Width +10 nm: change of n_g: -0.02004
Heating 50 K at 2e-04 per K (rough, k dn/dk held fixed): change of n_g 0.01365
Loss 2 dB/cm (rough): imaginary part of n_eff 5.7e-06
Substrate under 2 um oxide: intensity factor 8.0e-14
Kerr index shift at 1 mW, 5e-18 m^2/W (rough): 5.1e-08
Ring bend: relative index tilt, centre to side wall: 0.0141
OK
```
